# Azimuthal Energy of a Threefold Molecule on a Fourfold Site: a numerical check

```python
# Result under test: a rigid molecule with a C3 axis on the C4 axis of a
# substrate has an azimuthal energy E(phi) containing only harmonics 12k.
# The 12th is the lowest allowed one; it is generically, not always, nonzero.
# phi: rotation about the surface normal z; harmonic m: cos(m phi), sin(m phi).
# Part 1 uses dimensionless models. Part 2 uses nm and eV for NH3 on NiO(001),
# nitrogen down above Ni, with rough typical force-model parameters.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.spatial.transform import Rotation
from scipy.special import jv


def amplitudes(energy):
    return 2 * np.abs(np.fft.rfft(energy)) / len(energy)


def cosine_part(energy, angles, m):
    return 2 * np.mean(energy * np.cos(m * angles))


def sine_part(energy, angles, m):
    return 2 * np.mean(energy * np.sin(m * angles))


def ring(phi, radius, height, shift=(0, 0), tilt=(0, 0), pivot=0.0):
    """Three atoms; spin by phi, tilt about the pivot height, then shift."""
    t = phi + 2 * np.pi * np.arange(3) / 3
    p = np.column_stack((radius * np.cos(t), radius * np.sin(t),
                         np.full(3, height - pivot)))
    if tilt[0] != 0 or tilt[1] != 0:
        p = Rotation.from_rotvec([tilt[0], tilt[1], 0]).apply(p)
    return p + np.array([shift[0], shift[1], pivot])


def square(radius, angle, height):
    t = angle + np.pi * np.arange(4) / 2
    return np.column_stack((radius * np.cos(t), radius * np.sin(t),
                            np.full(4, height)))


# ---------- Part 1: symmetry, its limits, and accidental zeros ----------
angles = 2 * np.pi * np.arange(96) / 96


def response(sites, alpha):
    """Response matrix of mutually interacting polarizable points."""
    n = len(sites)
    matrix = np.eye(3 * n) / alpha
    for i in range(n):
        for j in range(n):
            if i != j:
                d = sites[i] - sites[j]
                r = np.linalg.norm(d)
                block = 3 * np.outer(d, d) / r**5 - np.eye(3) / r**3
                matrix[3*i:3*i+3, 3*j:3*j+3] -= block
    assert np.linalg.eigvalsh(matrix).min() > 0
    return np.linalg.inv(matrix)


def induction_curve(sites, alpha=1.0, shift=(0, 0), tilt=0.0):
    """Non-additive energy of three unit charges above polarizable points."""
    matrix = response(sites, alpha)
    result = []
    for phi in angles:
        tilt_vector = (tilt * np.cos(phi), tilt * np.sin(phi))
        charges = ring(phi, 2.0, 2.0, shift, tilt_vector)
        d = sites[:, None] - charges[None]
        r = np.linalg.norm(d, axis=2)
        field = (d / r[:, :, None]**3).sum(axis=1).ravel()
        result.append(-0.5 * field @ matrix @ field)
    return np.array(result)


def lowest_harmonic(energy):
    """Lowest harmonic present; all present ones must be its multiples."""
    size = amplitudes(energy) / abs(np.mean(energy))
    present = [m for m in range(1, 37) if size[m] > 1e-10]
    assert present and all(m % present[0] == 0 for m in present)
    return present[0]


mirror_sites = np.vstack((square(3, 0, 0), square(4.2, 0, -1)))
chiral_sites = np.vstack((square(3, 0, 0), square(4.2, 0.3, -1)))
mirror_curve = induction_curve(mirror_sites)
chiral_curve = induction_curve(chiral_sites)
low_ideal = lowest_harmonic(chiral_curve)
low_shift = lowest_harmonic(induction_curve(chiral_sites, shift=(0.2, 0.1)))
low_tilt = lowest_harmonic(induction_curve(chiral_sites, tilt=0.1))
low_twofold = lowest_harmonic(
    induction_curve(chiral_sites * np.array([1.05, 1, 1])))
assert lowest_harmonic(mirror_curve) == 12
assert (low_ideal, low_shift, low_tilt, low_twofold) == (12, 3, 4, 6)
mirror_sine = abs(sine_part(mirror_curve, angles, 12)) / amplitudes(
    mirror_curve)[12]
chiral_sine = abs(sine_part(chiral_curve, angles, 12)) / amplitudes(
    chiral_curve)[12]
assert mirror_sine < 1e-6 and chiral_sine > 1e-4


def pair_curve(sites, potential, radius, height):
    result = []
    for phi in angles:
        d = ring(phi, radius, height)[:, None] - sites[None]
        result.append(potential((d**2).sum(axis=2)).sum())
    return np.array(result)


def yukawa(r2):
    return np.exp(-np.sqrt(r2)) / np.sqrt(r2)


one_square = square(3, 0, 0)
pair_sum = cosine_part(pair_curve(one_square, yukawa, 2, 2), angles, 12)
single_pair = quad(lambda t: yukawa(17 - 12 * np.cos(t)) * np.cos(12 * t),
                   0, np.pi, epsabs=1e-14, epsrel=1e-11, limit=200)[0]
single_pair *= 2 / np.pi
assert abs(pair_sum / (12 * single_pair) - 1) < 1e-6

for power in range(1, 13):
    curve = pair_curve(square(1, 0, 0), lambda r2: r2**power, 1, 0)
    if power < 12:
        assert np.ptp(curve) < 1e-11 * np.mean(curve)
    else:
        power_amplitude = cosine_part(curve, angles, 12)
        assert abs(power_amplitude / 24 - 1) < 1e-7

two_squares = np.vstack((square(3, 0, 0), square(3, np.pi / 12, 0)))
low_additive = lowest_harmonic(pair_curve(two_squares, yukawa, 2, 2))
low_mutual = lowest_harmonic(induction_curve(two_squares, alpha=0.1))
assert low_additive == 24 and low_mutual == 12

# ---------- Part 2: NH3 above Ni on NiO(001) ----------
spacing = 0.209          # nearest Ni-O distance, nm
ring_radius = 0.094      # distance of H from the molecular axis, nm
nitrogen_height = 0.210  # N above the surface plane, nm
hydrogen_height = 0.248  # H above the surface plane, nm
ion_charge = 1.2         # effective charge of Ni (+) and O (-), e
hydrogen_charge = 0.3    # effective charge of H, e
repulsion = 500.0        # H-O repulsion prefactor, eV
decay = 0.030            # H-O repulsion decay length, nm
stiffness = 100.0        # lateral restoring stiffness, eV/nm^2
tilt_stiffness = 2.0     # tilt restoring stiffness, eV/rad^2
shear = 0.001            # rhombohedral shear of the substrate, rad
temperature = 300.0      # K
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
thermal = sc.k * temperature / sc.e                # eV
turns = 2 * np.pi * np.arange(48) / 48


def substrate(half_width, layers=4, gamma=0.0):
    """Ions around a Ni site; fractional edge weights make layers neutral."""
    n = np.arange(-half_width, half_width + 1)
    i, j, k = np.meshgrid(n, n, np.arange(layers), indexing="ij")
    weight = (np.where(abs(i) == half_width, 0.5, 1.0)
              * np.where(abs(j) == half_width, 0.5, 1.0)).ravel()
    sign = np.where((i + j + k) % 2 == 0, 1.0, -1.0).ravel()
    x, y, z = (spacing * i.ravel(), spacing * j.ravel(),
               -spacing * k.ravel())
    position = np.column_stack((x + gamma * (y / 2 + z),
                                y + gamma * (x / 2 + z), z))
    return position, weight * sign, weight * (sign < 0)


def interaction(atoms, ions, electric=1.0, steric=1.0):
    position, signed_weight, oxygen_weight = ions
    d = atoms[:, None] - position[None]
    r = np.sqrt(np.einsum("ijk,ijk->ij", d, d))
    energy = 0.0
    if electric:
        energy += electric * coulomb * hydrogen_charge * ion_charge * (
            signed_weight / r).sum()
    if steric:
        energy += steric * repulsion * (
            oxygen_weight * np.exp(-r / decay)).sum()
    return energy


def ammonia(phi, shift=(0, 0), tilt=(0, 0)):
    return ring(phi, ring_radius, hydrogen_height, shift, tilt,
                nitrogen_height)


def bessel_amplitude(m):
    """Cosine harmonic m (a multiple of 4) for one H over the half crystal."""
    odd = np.arange(-15, 16, 2)
    gx, gy = np.meshgrid(odd * np.pi / spacing, odd * np.pi / spacing)
    g, direction = np.hypot(gx, gy), np.arctan2(gy, gx)
    terms = (np.exp(-g * hydrogen_height) * jv(m, g * ring_radius)
             * np.cos(m * direction) / (g * (1 + np.exp(-g * spacing))))
    return (4 * np.pi * coulomb * hydrogen_charge * ion_charge
            / spacing**2 * terms.sum())


ions = substrate(6)
single_h = np.array([interaction(ammonia(p)[:1], ions, steric=0)
                     for p in turns])
for m in (4, 8, 12):
    direct = cosine_part(single_h, turns, m)
    assert abs(direct / bessel_amplitude(m) - 1) < 2e-3

electric_curve = np.array([interaction(ammonia(p), ions, steric=0)
                           for p in turns])
steric_curve = np.array([interaction(ammonia(p), ions, electric=0)
                         for p in turns])
rigid_curve = electric_curve + steric_curve
electric12 = cosine_part(electric_curve, turns, 12)
steric12 = cosine_part(steric_curve, turns, 12)
rigid12 = cosine_part(rigid_curve, turns, 12)
assert abs(electric12 / (3 * bessel_amplitude(12)) - 1) < 2e-3
assert amplitudes(rigid_curve)[1:12].max() < 1e-2 * abs(rigid12)


def relaxed_curve(with_tilt, steric=1.0):
    """Minimize over lateral shift, and optionally tilt, at each angle."""
    size = 4 if with_tilt else 2
    scale = np.sqrt([stiffness, stiffness, tilt_stiffness,
                     tilt_stiffness])[:size]
    step = 1e-3  # in scaled coordinates, sqrt(eV)
    result, largest = [], 0.0
    for phi in turns:
        def total(u):
            q = u / scale
            tilt = q[2:] if with_tilt else (0, 0)
            return 0.5 * u @ u + interaction(
                ammonia(phi, q[:2], tilt), ions, steric=steric)
        u = np.zeros(size)
        for _ in range(60):
            gradient = np.array([(total(u + step * e) - total(u - step * e))
                                 / (2 * step) for e in np.eye(size)])
            if np.linalg.norm(gradient) < 1e-9:
                break
            u = u - gradient
        assert np.linalg.norm(gradient) < 1e-7
        result.append(total(u))
        largest = max(largest, np.hypot(*(u / scale)[:2]))
    return np.array(result), largest


lateral_curve, lateral_shift = relaxed_curve(False)
full_curve, full_shift = relaxed_curve(True)
coulomb_curve, coulomb_shift = relaxed_curve(False, steric=0.0)
lateral12 = cosine_part(lateral_curve, turns, 12)
full12 = cosine_part(full_curve, turns, 12)
coulomb12 = cosine_part(coulomb_curve, turns, 12)
for curve, amplitude in ((lateral_curve, lateral12), (full_curve, full12),
                         (coulomb_curve, coulomb12)):
    assert amplitudes(curve)[1:12].max() < 1e-2 * abs(amplitude)


def lateral_force(electric, steric, step=1e-4):
    """Force along x on the unshifted hydrogens at phi = 0, eV/nm."""
    plus = interaction(ammonia(0, (step, 0)), ions, electric, steric)
    minus = interaction(ammonia(0, (-step, 0)), ions, electric, steric)
    return -(plus - minus) / (2 * step)


# The two lateral forces nearly cancel, so the full model hardly shifts.
# With the Coulomb force alone, relaxation changes the amplitude strongly.
electric_force = lateral_force(1, 0)
steric_force = lateral_force(0, 1)
assert abs(electric_force + steric_force) < 0.1 * abs(electric_force)
assert coulomb_shift > 5 * lateral_shift
assert abs(coulomb12) > 3 * abs(electric12)

hydrogen_mass = sc.m_p + sc.m_e
inertia = 3 * hydrogen_mass * (ring_radius * 1e-9)**2
rotational_constant = sc.hbar**2 / (2 * inertia) / sc.e
full_barrier = np.ptp(full_curve)
assert full_barrier < rotational_constant < thermal

# Departures from the ideal geometry, each at a fixed typical size.
thermal_shift = np.sqrt(thermal / stiffness)
thermal_tilt = np.sqrt(thermal / tilt_stiffness)
shifted = amplitudes(np.array([
    interaction(ammonia(p, shift=(thermal_shift, 0)), ions) for p in turns]))
tilted = amplitudes(np.array([
    interaction(ammonia(p, tilt=(thermal_tilt * np.cos(p),
                                 thermal_tilt * np.sin(p))), ions)
    for p in turns]))
sheared = []
for width in (6, 10):
    distorted = substrate(width, gamma=shear)
    sheared.append(amplitudes(np.array([
        interaction(ammonia(p), distorted) for p in turns])))
for m in (3, 6):
    assert abs(sheared[0][m] / sheared[1][m] - 1) < 0.05
assert min(shifted[3], tilted[4], sheared[1][3]) > abs(rigid12)

print("SYMMETRY TESTS (dimensionless models)")
print(f"Lowest harmonic, ideal C3 on C4: {low_ideal}")
print(f"Lowest harmonic, axis off site: {low_shift}")
print(f"Lowest harmonic, tilted molecule: {low_tilt}")
print(f"Lowest harmonic, twofold substrate: {low_twofold}")
print(f"Two squares at 15 deg, additive forces: {low_additive}")
print(f"Two squares at 15 deg, mutual polarization: {low_mutual}")
print(f"Pair energy r^24, R = rho = 1, A12: {power_amplitude:.4f}")
print(f"Sine share of harmonic 12, no common mirror: {chiral_sine:.4f}")
print("INPUTS, NH3 on NiO(001), rough typical values")
print(f"Ni-O spacing: {spacing:.3f} nm")
print(f"H ring radius: {ring_radius:.3f} nm")
print(f"N height: {nitrogen_height:.3f} nm")
print(f"H height: {hydrogen_height:.3f} nm")
print(f"Ion charge magnitude: {ion_charge:.1f} e")
print(f"H charge: {hydrogen_charge:.1f} e")
print(f"H-O repulsion prefactor: {repulsion:.0f} eV")
print(f"H-O repulsion decay length: {decay:.3f} nm")
print(f"Lateral stiffness: {stiffness:.0f} eV/nm^2")
print(f"Tilt stiffness: {tilt_stiffness:.1f} eV/rad^2")
print(f"Substrate shear: {shear:.4f} rad")
print(f"Temperature: {temperature:.0f} K")
print("TWELVEFOLD ENERGY (phi = 0: one H points toward an O)")
print(f"One-H Coulomb harmonic 4: {bessel_amplitude(4)*1e3:.4f} meV")
print(f"One-H Coulomb harmonic 8: {bessel_amplitude(8)*1e6:.4f} ueV")
print(f"Rigid A12, Coulomb part: {electric12*1e9:.3f} neV")
print(f"Rigid A12, repulsive part: {steric12*1e9:.3f} neV")
print(f"Rigid A12, total: {rigid12*1e9:.3f} neV")
print(f"Rigid barrier: {np.ptp(rigid_curve)*1e9:.3f} neV")
print(f"Lateral force at phi = 0, Coulomb: {electric_force:.4f} eV/nm")
print(f"Lateral force at phi = 0, repulsion: {steric_force:.4f} eV/nm")
print(f"A12 after lateral relaxation: {lateral12*1e9:.3f} neV")
print(f"Largest lateral shift, no tilt: {lateral_shift:.6f} nm")
print(f"Ratio |A12| lateral-relaxed/rigid: {abs(lateral12/rigid12):.3f}")
print(f"Coulomb only, relaxed A12: {coulomb12*1e9:.1f} neV")
print(f"Coulomb only, largest shift: {coulomb_shift:.6f} nm")
print(f"Coulomb only, ratio relaxed/rigid: {coulomb12/electric12:.1f}")
print(f"A12 after lateral and tilt relaxation: {full12*1e9:.3f} neV")
print(f"Largest lateral shift, with tilt: {full_shift:.6f} nm")
print(f"Barrier after full relaxation: {full_barrier*1e9:.3f} neV")
print("SCALES AND NEGLECTED EFFECTS")
print(f"Thermal energy kT: {thermal*1e3:.3f} meV")
print(f"Rotational constant: {rotational_constant*1e3:.4f} meV")
print(f"Relaxed barrier/rotational constant: "
      f"{full_barrier/rotational_constant:.2e}")
print(f"Relaxed barrier/kT: {full_barrier/thermal:.2e}")
print(f"Thermal lateral displacement, one axis: {thermal_shift:.4f} nm")
print(f"Threefold amplitude at that shift: {shifted[3]*1e3:.4f} meV")
print(f"Thermal tilt, one axis: {np.degrees(thermal_tilt):.2f} deg")
print(f"Fourfold amplitude at that tilt: {tilted[4]*1e3:.4f} meV")
print(f"Threefold amplitude from shear: {sheared[1][3]*1e6:.4f} ueV")
print(f"Sixfold amplitude from shear: {sheared[1][6]*1e9:.3f} neV")
print("success")
```

It prints:

```
SYMMETRY TESTS (dimensionless models)
Lowest harmonic, ideal C3 on C4: 12
Lowest harmonic, axis off site: 3
Lowest harmonic, tilted molecule: 4
Lowest harmonic, twofold substrate: 6
Two squares at 15 deg, additive forces: 24
Two squares at 15 deg, mutual polarization: 12
Pair energy r^24, R = rho = 1, A12: 24.0000
Sine share of harmonic 12, no common mirror: 0.1703
INPUTS, NH3 on NiO(001), rough typical values
Ni-O spacing: 0.209 nm
H ring radius: 0.094 nm
N height: 0.210 nm
H height: 0.248 nm
Ion charge magnitude: 1.2 e
H charge: 0.3 e
H-O repulsion prefactor: 500 eV
H-O repulsion decay length: 0.030 nm
Lateral stiffness: 100 eV/nm^2
Tilt stiffness: 2.0 eV/rad^2
Substrate shear: 0.0010 rad
Temperature: 300 K
TWELVEFOLD ENERGY (phi = 0: one H points toward an O)
One-H Coulomb harmonic 4: -4.8072 meV
One-H Coulomb harmonic 8: 1.8100 ueV
Rigid A12, Coulomb part: -12.747 neV
Rigid A12, repulsive part: 74.282 neV
Rigid A12, total: 61.535 neV
Rigid barrier: 123.069 neV
Lateral force at phi = 0, Coulomb: 0.5825 eV/nm
Lateral force at phi = 0, repulsion: -0.5718 eV/nm
A12 after lateral relaxation: 39.229 neV
Largest lateral shift, no tilt: 0.000108 nm
Ratio |A12| lateral-relaxed/rigid: 0.638
Coulomb only, relaxed A12: -4228.8 neV
Coulomb only, largest shift: 0.006497 nm
Coulomb only, ratio relaxed/rigid: 331.7
A12 after lateral and tilt relaxation: -144.283 neV
Largest lateral shift, with tilt: 0.000093 nm
Barrier after full relaxation: 288.566 neV
SCALES AND NEGLECTED EFFECTS
Thermal energy kT: 25.852 meV
Rotational constant: 0.7823 meV
Relaxed barrier/rotational constant: 3.69e-04
Relaxed barrier/kT: 1.12e-05
Thermal lateral displacement, one axis: 0.0161 nm
Threefold amplitude at that shift: 0.2481 meV
Thermal tilt, one axis: 6.51 deg
Fourfold amplitude at that tilt: 1.2513 meV
Threefold amplitude from shear: 1.9735 ueV
Sixfold amplitude from shear: 2769.819 neV
success
```
